# Stretched relaxation alone does not prove dynamic heterogeneity: verification in Python

```python
"""Result under test: planar dipoles with different dynamics share the same
stretched correlation C(t) = <cos(change of angle)> = exp(-sqrt(t/tau)),
but differ in four-time filtered correlations.
share h : 0 = identical rotors in a harmonic chain (homogeneous),
          1 = free diffusion with a permanent random D (heterogeneous),
          between = independent sum of both motions, with the same C(t).
a, w, b : filter, wait and probe durations in units of tau.
CC, SS  : <cos d1 cos d2>, <sin d1 sin d2>, d1 and d2 the angle changes in
          filter and probe; R, S = CC, SS divided by C(a) C(b).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh, expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

rng = np.random.default_rng(20)
tau = 1.0            # s
temperature = 315.0  # K
softness = 0.1       # kT / chain stiffness
tau_chain = np.pi / softness**2   # tau in units of friction/stiffness


def corr(t):
    return np.exp(-np.sqrt(t))


def memory(a, w, b):
    return np.sqrt(a+w+b) + np.sqrt(w) - np.sqrt(a+w) - np.sqrt(w+b)


def filtered(h, a, w, b):
    gain = np.sqrt(a) + np.sqrt(b) - np.sqrt(a+b)
    base = corr(a) * corr(b) * np.exp(h*gain)
    k = (1-h) * memory(a, w, b)
    return base*np.cosh(k), base*np.sinh(k)


# Distribution of diffusion constants, D = 1/(2 z^2), z standard normal
x, wt = np.polynomial.legendre.leggauss(200)
z_nodes = 4.5 * (x+1)
prob = 4.5 * wt * 2*np.exp(-z_nodes**2/2) / np.sqrt(2*np.pi)
assert abs(prob.sum() - 1) < 1e-10
prob /= prob.sum()
D_nodes = 1 / (2*z_nodes**2)
for t in (0.1, 1.0, 10.0):
    assert abs(prob @ np.exp(-D_nodes*t) - corr(t)) < 1e-7


# Dielectric loss: sum of Debye peaks against transform of C(t)
def loss(omega):
    return prob @ (omega*D_nodes / (omega**2 + D_nodes**2))


u = np.linspace(0, 40, 400001)
for omega in (0.1, 0.5, 1.0):
    direct = omega*simpson(2*u*np.exp(-u)*np.cos(omega*u*u), x=u)
    assert abs(direct - loss(omega)) < 1e-6
best = minimize_scalar(lambda y: -loss(np.exp(y)), bounds=(-4, 4),
                       method="bounded", options={"xatol": 1e-9})
peak_omega, peak_loss = np.exp(best.x), -best.fun


def half(y):
    return loss(np.exp(y)) - peak_loss/2


width = (brentq(half, best.x, 6) - brentq(half, -9, best.x)) / np.log(10)
debye_width = 2*np.log10(2 + np.sqrt(3))

# Chain of identical rotors: diagonalize the coupling matrix of a ring
n_ring = 800
coupling = 2*np.eye(n_ring)
site = np.arange(n_ring)
coupling[site, (site+1) % n_ring] = -1
coupling[site, (site-1) % n_ring] = -1
lam, vec = eigh(coupling)
lam = np.maximum(lam, 1e-12)


def spread(t):
    """<(theta_m(t) - theta_0(0))^2> for all sites m, t in units of tau."""
    v0 = vec[0]
    growth = -np.expm1(-lam*t*tau_chain)
    terms = (vec-v0)**2 + 2*vec*v0*growth
    return terms @ (softness/lam)


def msd(t):
    return spread(t)[0]


for t in (0.1, 1.0, 10.0):
    assert abs(msd(t)/(2*np.sqrt(t)) - 1) < 3e-3
for w in (0.1, 1.0, 10.0):
    cov = (msd(2+w) + msd(w) - 2*msd(1+w)) / 2
    assert abs(cov - memory(1, w, 1)) < 1e-3
aligned = (np.exp(-spread(1.0)/2).sum() / np.exp(-spread(0.0)/2).sum())

# Trajectories: exact steps of the Langevin equation in Fourier modes
n_site, n_batch, n_rep = 2048, 40, 50
rate = 2 - 2*np.cos(2*np.pi*np.arange(n_site//2+1)/n_site)
rate[0] = 1e-14
start_amp = np.sqrt(softness/rate)
start_amp[0] = 0.0
a_mc, w_mc, b_mc = 1.0, 0.1, 1.0
shares = (0.0, 0.5, 1.0)
records = {h: [] for h in shares}
random_sign, aligned_num, aligned_den = [], [], []
shape = (n_rep, n_site)


def noise():
    return np.fft.rfft(rng.standard_normal(shape), norm="ortho")


for _ in range(n_batch):
    modes = start_amp*noise()
    angles = [np.fft.irfft(modes, n=n_site, norm="ortho")]
    for step in (a_mc, w_mc, b_mc):
        dt = step*tau_chain
        kick = np.sqrt(-softness*np.expm1(-2*rate*dt)/rate)
        modes = np.exp(-rate*dt)*modes + kick*noise()
        angles.append(np.fft.irfft(modes, n=n_site, norm="ortho"))
    chain = [angles[i+1] - angles[i] for i in range(3)]
    root_2D = 1/np.abs(rng.standard_normal(shape))
    free = [root_2D*np.sqrt(s)*rng.standard_normal(shape)
            for s in (a_mc, w_mc, b_mc)]
    for h in shares:
        d1, dw, d2 = [np.sqrt(1-h)*c + h*f for c, f in zip(chain, free)]
        c1 = np.cos(d1)
        obs = (c1, np.cos(dw), 2*c1*c1-1, c1*np.cos(d2),
               np.sin(d1)*np.sin(d2))
        records[h].append(np.array([o.mean(axis=1) for o in obs]))
    e0, e1 = np.exp(1j*angles[0]), np.exp(1j*angles[1])
    for _draw in range(4):
        sign = 2*rng.integers(0, 2, shape) - 1
        p0, p1 = (sign*e0).sum(axis=1), (sign*e1).sum(axis=1)
        random_sign.append((p0.conj()*p1).real/n_site)
    p0, p1 = e0.sum(axis=1), e1.sum(axis=1)
    aligned_num.append((p0.conj()*p1).real)
    aligned_den.append(np.abs(p0)**2)

gain_mc = np.sqrt(a_mc) + np.sqrt(b_mc) - np.sqrt(a_mc+b_mc)
sampled = {}
for h in shares:
    data = np.concatenate(records[h], axis=1)
    mean = data.mean(axis=1)
    err = data.std(axis=1, ddof=1)/np.sqrt(data.shape[1])
    cc, ss = filtered(h, a_mc, w_mc, b_mc)
    expected = np.array([corr(a_mc), corr(w_mc),
                         corr(a_mc)**(4-2*h), cc, ss])
    # 1e-3 allows for the finite spacing of the chain at the short wait
    assert np.all(err < 4e-3)
    assert np.all(np.abs(mean-expected) < 5*err + 1e-3), (h, mean, expected)
    invariant = (mean[3]**2 - mean[4]**2)/mean[0]**4
    h_found = np.log(invariant)/(2*gain_mc)
    assert abs(h_found - h) < 0.12
    sampled[h] = (mean, err, h_found)
sign_corr = np.mean(random_sign)
assert abs(sign_corr - corr(1.0)) < 0.07
aligned_mc = np.mean(aligned_num)/np.mean(aligned_den)
assert abs(aligned_mc - aligned) < 0.06

# Homogeneous 90-degree Poisson jumps: rank ratio 2 without heterogeneity
jump = -np.eye(4)
for i in range(4):
    jump[i, (i+1) % 4] = jump[i, (i-1) % 4] = 0.5
occupied = expm(0.7*jump)[0]
quarter = np.arange(4)*np.pi/2
jump_ratio = (np.log(occupied @ np.cos(2*quarter))
              / np.log(occupied @ np.cos(quarter)))
assert abs(jump_ratio - 2) < 1e-10

# Spread of individual correlation functions, and filtered 1/e times
single = np.exp(-D_nodes)
variance = prob @ single**2 - (prob @ single)**2
assert abs(variance - (filtered(1, 1, 10, 1)[0] - corr(1)**2)) < 1e-7


def het_decay(t, a):
    weight = prob*np.exp(-D_nodes*a)
    return weight @ np.exp(-D_nodes*t)/weight.sum() - np.exp(-1)


for a in (0.25, 1.0, 4.0):
    time_e = brentq(het_decay, 0.1, 30, args=(a,))
    assert abs(time_e - (1+2*np.sqrt(a))) < 1e-5
het_time = brentq(het_decay, 0.1, 30, args=(1.0,))
hom_time = brentq(lambda t: filtered(0, 1, 10, t)[0]/corr(1)
                  - np.exp(-1), 0.1, 10)


# Exchange: D is redrawn at random moments, mean interval t_ex
def exchange(t_ex, w):
    r = np.sqrt(prob)
    ev, q = eigh(np.outer(r, r)/t_ex - np.diag(D_nodes + 1/t_ex))
    state = q @ (np.exp(ev)*(q.T @ r))
    c_one = r @ state
    c_ten = (q.T @ r)**2 @ np.exp(10*ev)
    keep = np.exp(-w/t_ex)
    cc = keep*(state @ state) + (1-keep)*c_one**2
    return cc, c_one, c_ten


def draw_D(n):
    return 1/(2*rng.standard_normal(n)**2)


def history(D, length, t_ex):
    D, total = D.copy(), np.zeros(D.size)
    left = np.full(D.size, float(length))
    while np.any(left > 0):
        step = np.minimum(rng.exponential(t_ex, D.size), left)
        total += D*step
        left -= step
        again = left > 0
        D[again] = draw_D(again.sum())
    return total, D


for w in (1.0, 10.0):
    first, D_now = history(draw_D(400000), 1.0, 10.0)
    _, D_now = history(D_now, w, 10.0)
    second, _ = history(D_now, 1.0, 10.0)
    cc_ex, c_ex, _ = exchange(10.0, w)
    assert abs(np.exp(-first-second).mean() - cc_ex) < 3e-3
    assert abs(np.exp(-first).mean() - c_ex) < 3e-3

# Sizes of other neglected effects
kT = const.k*temperature
steepness = 90.0     # decades of tau per unit of Tg/T, rough
uneven = 0.1         # K, rms temperature spread in the sample
log_spread = np.log(10)*steepness*uneven/temperature
gh_x, gh_w = np.polynomial.hermite_e.hermegauss(30)
gh_w = gh_w/gh_w.sum()
c_local = corr(np.exp(-log_spread*gh_x))
false_excess = gh_w @ c_local**2/(gh_w @ c_local)**2 - 1
dipole = 2*1e-21/const.c        # 2 debye in C m
field = 1e6                     # V/m
field_ratio = dipole*field/kT
slip = erfc(np.pi/np.sqrt(2*softness))

print(f"Temperature {temperature:.0f} K, kT = {kT/const.e*1e3:.2f} meV")
print(f"tau = {tau:.1f} s; filter = probe = {tau:.1f} s")
print(f"Chain stiffness = {kT/softness/const.e*1e3:.1f} meV/rad^2")
print(f"Chain time friction/stiffness = {1e3*tau/tau_chain:.2f} ms")
print(f"C(1 s) = {corr(1):.4f}, C(10 s) = {corr(10):.4f}")
print(f"Loss peak: {peak_omega/(2*np.pi*tau):.4f} Hz, "
      f"omega*tau = {peak_omega:.4f}")
print(f"Loss peak height / relaxation strength = {peak_loss:.4f}")
print(f"Loss full width at half height = {width:.3f} decades")
print(f"Debye full width = {debye_width:.3f} decades")
print("Closed forms, filter = probe = 1 s:")
for w in (0.1, 1.0, 10.0):
    print(f" wait {w*tau:.1f} s: memory k = {memory(1, w, 1):.5f} rad^2")
    for h in shares:
        cc, ss = filtered(h, 1, w, 1)
        print(f"  h={h:.1f}: CC={cc:.4f} SS={ss:.5f} "
              f"R={cc/corr(1)**2:.4f} S={ss/corr(1)**2:.4f}")
print(f"Sampled trajectories ({n_batch*n_rep} rings of {n_site}), "
      f"wait {w_mc*tau:.1f} s:")
for h in shares:
    m, e, found = sampled[h]
    print(f" h={h:.1f}: C(1 s)={m[0]:.4f}+-{e[0]:.4f}, "
          f"rank-2 C(1 s)={m[2]:.4f}+-{e[2]:.4f}")
    print(f"  CC={m[3]:.4f}+-{e[3]:.4f} SS={m[4]:.4f}+-{e[4]:.4f} "
          f"recovered h={found:.3f}")
print(f"Rank ratio ln C2/ln C1 of 90-degree jumps = {jump_ratio:.3f}")
print(f"Rms spread of single-dipole C(1 s), h=1: {np.sqrt(variance):.4f}")
print(f"Filtered 1/e time, h=1: {het_time*tau:.3f} s")
print(f"Filtered 1/e time, h=0, wait 10 s: {hom_time*tau:.3f} s")
print("Rate exchange, h=1:")
for t_ex in (10.0, 100.0):
    _, c1_ex, c10_ex = exchange(t_ex, 0.0)
    ratios = [exchange(t_ex, w)[0]/c1_ex**2 for w in (0.1, 1.0, 10.0)]
    print(f" exchange time {t_ex*tau:.0f} s: C(1 s)={c1_ex:.4f}, "
          f"C(10 s)={c10_ex:.4f}")
    print("  R at waits 0.1, 1, 10 s: "
          + ", ".join(f"{r:.4f}" for r in ratios))
print(f"Temperature spread {uneven:.1f} K, steepness {steepness:.0f}: "
      f"rms ln(tau) = {log_spread:.4f}")
print(f" false excess R-1 for h=0 = {false_excess:.2e}")
print(f"Dipole 2 D in {field/1e8:.2f} MV/cm: energy/kT = {field_ratio:.2e}")
print(f"Chance of neighbour angle beyond pi in harmonic chain = {slip:.1e}")
print(f"Total-polarization C(1 s), random signs: {sign_corr:.3f} (sampled)")
print(f"Total-polarization C(1 s), aligned, finite ring: {aligned:.4f} "
      f"(sampled {aligned_mc:.3f})")
print("OK")
```

It prints:

```
Temperature 315 K, kT = 27.14 meV
tau = 1.0 s; filter = probe = 1.0 s
Chain stiffness = 271.4 meV/rad^2
Chain time friction/stiffness = 3.18 ms
C(1 s) = 0.3679, C(10 s) = 0.0423
Loss peak: 0.1173 Hz, omega*tau = 0.7370
Loss peak height / relaxation strength = 0.2735
Loss full width at half height = 2.189 decades
Debye full width = 1.144 decades
Closed forms, filter = probe = 1 s:
 wait 0.1 s: memory k = -0.33225 rad^2
  h=0.0: CC=0.1429 SS=-0.04580 R=1.0557 S=-0.3384
  h=0.5: CC=0.1839 SS=-0.03027 R=1.3588 S=-0.2237
  h=1.0: CC=0.2431 SS=-0.00000 R=1.7964 S=-0.0000
 wait 1.0 s: memory k = -0.09638 rad^2
  h=0.0: CC=0.1360 SS=-0.01306 R=1.0046 S=-0.0965
  h=0.5: CC=0.1816 SS=-0.00874 R=1.3419 S=-0.0646
  h=1.0: CC=0.2431 SS=-0.00000 R=1.7964 S=-0.0000
 wait 10.0 s: memory k = -0.00687 rad^2
  h=0.0: CC=0.1353 SS=-0.00093 R=1.0000 S=-0.0069
  h=0.5: CC=0.1814 SS=-0.00062 R=1.3403 S=-0.0046
  h=1.0: CC=0.2431 SS=-0.00000 R=1.7964 S=-0.0000
Sampled trajectories (2000 rings of 2048), wait 0.1 s:
 h=0.0: C(1 s)=0.3680+-0.0012, rank-2 C(1 s)=0.0183+-0.0008
  CC=0.1430+-0.0008 SS=-0.0459+-0.0008 recovered h=0.001
 h=0.5: C(1 s)=0.3675+-0.0006, rank-2 C(1 s)=0.0499+-0.0005
  CC=0.1843+-0.0005 SS=-0.0303+-0.0004 recovered h=0.508
 h=1.0: C(1 s)=0.3681+-0.0003, rank-2 C(1 s)=0.1354+-0.0003
  CC=0.2430+-0.0003 SS=-0.0001+-0.0002 recovered h=0.997
Rank ratio ln C2/ln C1 of 90-degree jumps = 2.000
Rms spread of single-dipole C(1 s), h=1: 0.3283
Filtered 1/e time, h=1: 3.000 s
Filtered 1/e time, h=0, wait 10 s: 1.000 s
Rate exchange, h=1:
 exchange time 10 s: C(1 s)=0.3578, C(10 s)=0.0227
  R at waits 0.1, 1, 10 s: 1.7574, 1.6922, 1.2814
 exchange time 100 s: C(1 s)=0.3668, C(10 s)=0.0397
  R at waits 0.1, 1, 10 s: 1.7924, 1.7853, 1.7177
Temperature spread 0.1 K, steepness 90: rms ln(tau) = 0.0658
 false excess R-1 for h=0 = 1.08e-03
Dipole 2 D in 0.01 MV/cm: energy/kT = 1.53e-03
Chance of neighbour angle beyond pi in harmonic chain = 2.9e-23
Total-polarization C(1 s), random signs: 0.367 (sampled)
Total-polarization C(1 s), aligned, finite ring: 0.6778 (sampled 0.669)
OK
```
